# Optimum Shaping Time and Equivalent Noise Charge of a CR-RC Shaper: test program

```python
"""Equivalent noise charge (ENC) of a charge amplifier with a CR-RC shaper.

Result under test, with one-sided white noise densities:
    ENC^2 = (e^2/8) * (i2*tau + e2*C^2/tau),   e = Euler's number,
    minimum at tau = sqrt(e2)*C/sqrt(i2), where both terms are equal.
i2: parallel current noise (A^2/Hz); e2: series voltage noise (V^2/Hz);
C: total input capacitance including feedback (F); tau: shaping time (s).
Noise is computed from the circuit equations by quadrature, the signal peak
from a time-domain simulation. SI units are used unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const, signal
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar

q, kB, euler = const.e, const.k, np.e

# Rough typical values for a planar CdTe detector and its front end
side, thickness, bias = 4e-3, 1e-3, 500.0
eps_r, gap_eV, pair_eV, fano = 10.3, 1.5, 4.43, 0.1
mu_h, mutau_h = 100e-4, 1e-4 * 1e-4       # m^2/Vs and m^2/V
reduced_mass = 0.1 * const.m_e
I_dark, T_room, T_cold, activation_eV = 1e-9, 298.15, 253.15, 0.7
C_amp, C_f, R_f = 8e-12, 0.2e-12, 1e9
e_n, corner_hz, rise = 2e-9, 1e4, 30e-9
C_loss, tan_delta, photon_eV = 3e-12, 1e-3, 60e3

C_det = const.epsilon_0 * eps_r * side**2 / thickness
C = C_det + C_amp + C_f
field = bias / thickness
shot2 = 2 * q * I_dark
thermal2 = 4 * kB * T_room / R_f
i2, e2 = shot2 + thermal2, e_n**2
t_hole = thickness / (mu_h * field)
life_h = mutau_h / mu_h
tau_f = R_f * C_f
n_drift = 100
dt = t_hole / n_drift


def preamp_gains(omega, conductance=0.0):
    """Output per unit input current and per unit series noise voltage."""
    s = 1j * omega
    gain = 1e9
    y_f = s * C_f + conductance
    matrix = np.zeros((len(omega), 2, 2), complex)
    matrix[:, 0, 0] = s * (C - C_f) + y_f
    matrix[:, 0, 1] = -y_f
    matrix[:, 1, 0] = gain
    matrix[:, 1, 1] = 1.0
    sources = np.zeros_like(matrix)
    sources[:, 0, 0] = 1.0
    sources[:, 1, 1] = -gain
    answer = np.linalg.solve(matrix, sources)
    return answer[:, 1, 0], answer[:, 1, 1]


def noise_parts(tau, current_psd, voltage_psd, conductance=0.0, t_rise=0.0):
    """Output variances times C_f^2, from parallel and series noise."""
    u = np.linspace(-18, 18, 3601)
    omega = np.exp(u) / tau
    s = 1j * omega
    shaper = s * tau / (1 + s * tau) / (1 + s * tau) / (1 + s * t_rise)
    g_i, g_e = preamp_gains(omega, conductance)
    f = omega / (2 * np.pi)
    par = trapezoid(abs(g_i * shaper)**2 * current_psd(f) * f, u)
    ser = trapezoid(abs(g_e * shaper)**2 * voltage_psd(f) * f, u)
    return par * C_f**2, ser * C_f**2


def signal_peak(tau, weights=(1.0,), decay=None, t_rise=None):
    """Peak height in units Q/C_f and its time; weights = charge per dt."""
    a = tau * 1e6
    num, den = [a], np.polymul([a, 1], [a, 1])
    if decay is not None:
        num = [a * decay * 1e6, 0.0]
        den = np.polymul(den, [decay * 1e6, 1])
    if t_rise is not None:
        den = np.polymul(den, [t_rise * 1e6, 1])
    count = int((2 * tau + 2 * t_hole) / dt) + 1
    t = np.arange(count) * dt * 1e6
    _, g = signal.impulse((num, den), T=t)
    y = np.convolve(np.ravel(g), weights)[:count]
    k = int(np.argmax(y))
    lo, mid, hi = y[k - 1:k + 2]
    bend = 2 * mid - lo - hi
    return mid + (hi - lo)**2 / (8 * bend), dt * (k + (hi - lo) / (2 * bend))


def white_i(f):
    return i2 + 0 * f


def white_e(f):
    return e2 + 0 * f


def flicker_e(f):
    return e2 * corner_hz / f


def loss_i(f):
    return 4 * kB * T_room * 2 * np.pi * f * C_loss * tan_delta


def all_i(f):
    return white_i(f) + loss_i(f)


def all_e(f):
    return white_e(f) + flicker_e(f)


def find_optimum(enc2):
    fit = minimize_scalar(lambda x: np.log(enc2(np.exp(x))),
                          bounds=(np.log(0.2e-6), np.log(8e-6)),
                          method="bounded", options={"xatol": 1e-7})
    return np.exp(fit.x), np.sqrt(enc2(np.exp(fit.x)))


# Formulas under test
tau_opt = e_n * C / np.sqrt(i2)
enc_min = np.sqrt(euler**2 / 4 * e_n * np.sqrt(i2) * C)

# Preamplifier gains from the node equations
omega_test = np.array([1e4, 1e6, 1e8])
g_i, g_e = preamp_gains(omega_test)
assert np.allclose(abs(g_i), 1 / (omega_test * C_f), rtol=1e-5)
assert np.allclose(abs(g_e), C / C_f, rtol=1e-5)

# Signal peak and white-noise terms at several shaping times
for tau in (0.5 * tau_opt, tau_opt, 2 * tau_opt):
    height, when = signal_peak(tau)
    assert abs(height * euler - 1) < 1e-5 and abs(when / tau - 1) < 1e-3
    par, ser = noise_parts(tau, white_i, white_e)
    assert abs(par / height**2 / (euler**2 / 8 * i2 * tau) - 1) < 1e-4
    assert abs(ser / height**2 / (euler**2 / 8 * e2 * C**2 / tau) - 1) < 1e-4
    x = tau / tau_opt
    ratio = np.sqrt((par + ser) / height**2) / enc_min
    assert abs(ratio / np.sqrt((x + 1 / x) / 2) - 1) < 1e-4
    assert abs(par / ser / x**2 - 1) < 1e-4

# Numerical search for the minimum, and equality of the terms found there
tau_num, enc_num = find_optimum(
    lambda t: sum(noise_parts(t, white_i, white_e)) / signal_peak(t)[0]**2)
par_num, ser_num = noise_parts(tau_num, white_i, white_e)
assert abs(tau_num / tau_opt - 1) < 2e-3
assert abs(enc_num / enc_min - 1) < 1e-4
assert abs(par_num / ser_num - 1) < 5e-3

# Shot noise from random electron arrivals (50 per shaping time on average)
rng = np.random.default_rng(7)
per_tau, steps = 50.0, 20
x_grid = np.arange(20 * steps) / steps
arrivals = rng.poisson(per_tau / steps, 2_000_000)
trace = signal.fftconvolve(arrivals, x_grid * np.exp(-x_grid), mode="valid")
current = q * per_tau / tau_opt
shot_quad = noise_parts(tau_opt, lambda f: 2 * q * current + 0 * f,
                        white_e)[0] / q**2
shot_sim = np.var(trace)
assert abs(shot_sim / shot_quad - 1) < 0.04   # statistical error near 1 %

# Noise sources whose contribution does not depend on shaping time
flicker2 = euler**2 / 2 * e2 * corner_hz * C**2
loss2 = euler**2 * kB * T_room * C_loss * tan_delta / np.pi
for tau in (0.5 * tau_opt, 3 * tau_opt):
    par, ser = noise_parts(tau, loss_i, flicker_e)
    height = signal_peak(tau)[0]
    assert abs(ser / height**2 / flicker2 - 1) < 1e-4
    assert abs(par / height**2 / loss2 - 1) < 1e-4
tau_extra, _ = find_optimum(
    lambda t: sum(noise_parts(t, all_i, all_e)) / signal_peak(t)[0]**2)
assert abs(tau_extra / tau_opt - 1) < 2e-3

# Signal losses for holes crossing the whole detector
flat = np.ones(n_drift + 1) / n_drift
flat[[0, -1]] /= 2
trapped = flat * np.exp(-np.arange(n_drift + 1) * dt / life_h)
drift_length = mutau_h * field
collected = drift_length / thickness * (1 - np.exp(-thickness / drift_length))
assert abs(trapped.sum() / collected - 1) < 1e-4
ideal = signal_peak(tau_opt)[0]
ballistic = 1 - signal_peak(tau_opt, flat)[0] / ideal
discharge = 1 - signal_peak(tau_opt, decay=tau_f)[0] / ideal
slow_amp = 1 - signal_peak(tau_opt, t_rise=rise)[0] / ideal
assert abs(ballistic / (t_hole**2 / (24 * tau_opt**2)) - 1) < 0.03
assert abs(discharge / ((euler - 2) * tau_opt / tau_f) - 1) < 0.03


# All modelled effects together, for a signal carried entirely by holes
# that cross the whole detector
def full_enc2(tau):
    noise = noise_parts(tau, all_i, all_e, 1 / R_f, rise)
    return sum(noise) / signal_peak(tau, trapped, tau_f, rise)[0]**2


tau_full, enc_full = find_optimum(full_enc2)
par_full, ser_full = noise_parts(tau_full, white_i, white_e, 1 / R_f, rise)
assert abs(tau_full / tau_opt - 1) < 0.15

# Energy width, generation statistics, tunnelling and cooling
fwhm = 2 * np.sqrt(2 * np.log(2)) * pair_eV / 1e3
fano_el = np.sqrt(fano * photon_eV / pair_eV)
tunnel_exponent = (4 * np.sqrt(2 * reduced_mass) * (gap_eV * q)**1.5
                   / (3 * q * const.hbar * field))
I_cold = I_dark * np.exp(-activation_eV * q / kB * (1 / T_cold - 1 / T_room))
i2_cold = 2 * q * I_cold + 4 * kB * T_cold / R_f
tau_cold = e_n * C / np.sqrt(i2_cold)
enc_cold = np.sqrt(euler**2 / 4 * e_n * np.sqrt(i2_cold) * C)
part_el = np.sqrt(euler**2 / 8 * i2 * tau_opt) / q
series_el = np.sqrt(euler**2 / 8 * e2 * C**2 / tau_opt) / q


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Detector side", side * 1e3, "mm")
show("Detector thickness", thickness * 1e3, "mm")
show("Bias", bias, "V")
show("Mean field", field * 1e-5, "kV/cm")
show("Relative permittivity", eps_r)
show("Dark current", I_dark * 1e9, "nA")
show("Temperature", T_room, "K")
show("Feedback resistor", R_f * 1e-9, "GOhm")
show("Feedback capacitance", C_f * 1e12, "pF")
show("Amplifier and board capacitance", C_amp * 1e12, "pF")
show("Detector capacitance, edge field neglected", C_det * 1e12, "pF")
show("Total input capacitance", C * 1e12, "pF")
show("Series noise density", e_n * 1e9, "nV/sqrt(Hz)")
show("Shot noise density squared", shot2, "A^2/Hz")
show("Resistor noise density squared", thermal2, "A^2/Hz")
show("Total parallel noise density", np.sqrt(i2) * 1e15, "fA/sqrt(Hz)")
show("Shape factor e^2/8", euler**2 / 8)
show("Optimum shaping time, formula", tau_opt * 1e6, "us")
show("Optimum shaping time, search", tau_num * 1e6, "us")
show("Parallel part at optimum", part_el, "electrons rms")
show("Series part at optimum", series_el, "electrons rms")
show("Minimum ENC, formula", enc_min / q, "electrons rms")
show("Minimum ENC, search", enc_num / q, "electrons rms")
show("Electronic energy width FWHM", fwhm * enc_min / q, "keV")
for x in (0.5, 2.0):
    par, ser = noise_parts(x * tau_opt, white_i, white_e)
    height = signal_peak(x * tau_opt)[0]
    show(f"ENC at {x:g} tau_opt", np.sqrt(par + ser) / height / q, "electrons")
    show(f"Parallel/series ENC^2 at {x:g} tau_opt", par / ser)
show("Shot variance, random arrivals", shot_sim, "electrons^2")
show("Shot variance, quadrature", shot_quad, "electrons^2")
show("Pair creation energy", pair_eV, "eV")
show("Hole mobility", mu_h * 1e4, "cm2/Vs")
show("Hole mobility-lifetime product", mutau_h * 1e4, "cm2/V")
show("Hole transit time", t_hole * 1e6, "us")
show("Hole trapping loss, full crossing", 100 * (1 - collected), "%")
show("Peak loss from hole drift time", 100 * ballistic, "%")
show("Feedback decay time", tau_f * 1e6, "us")
show("Peak loss from feedback decay", 100 * discharge, "%")
show("Preamplifier rise constant", rise * 1e9, "ns")
show("Peak loss from preamplifier rise", 100 * slow_amp, "%")
show("1/f corner frequency", corner_hz * 1e-3, "kHz")
show("1/f noise", np.sqrt(flicker2) / q, "electrons rms")
show("Lossy capacitance", C_loss * 1e12, "pF")
show("Loss tangent", tan_delta)
show("Dielectric noise", np.sqrt(loss2) / q, "electrons rms")
show("Photon energy", photon_eV * 1e-3, "keV")
show("Fano factor", fano)
show("Charge generation spread", fano_el, "electrons rms")
show("Tunnelling exponent at mean field", tunnel_exponent)
show("Full-model optimum shaping time, full hole crossing", tau_full * 1e6, "us")
show("Full-model ENC, full hole crossing", enc_full / q, "electrons rms")
show("Full-model white parallel/series", par_full / ser_full)
show("Dark current activation energy", activation_eV, "eV")
show("Cooled temperature", T_cold, "K")
show("Cooled dark current", I_cold * 1e12, "pA")
show("Cooled optimum shaping time", tau_cold * 1e6, "us")
show("Cooled minimum ENC", enc_cold / q, "electrons rms")
print("every check passed")
```

It prints:

```
Detector side: 4 mm
Detector thickness: 1 mm
Bias: 500 V
Mean field: 5 kV/cm
Relative permittivity: 10.3
Dark current: 1 nA
Temperature: 298.1 K
Feedback resistor: 1 GOhm
Feedback capacitance: 0.2 pF
Amplifier and board capacitance: 8 pF
Detector capacitance, edge field neglected: 1.459 pF
Total input capacitance: 9.659 pF
Series noise density: 2 nV/sqrt(Hz)
Shot noise density squared: 3.204e-28 A^2/Hz
Resistor noise density squared: 1.647e-29 A^2/Hz
Total parallel noise density: 18.35 fA/sqrt(Hz)
Shape factor e^2/8: 0.9236
Optimum shaping time, formula: 1.052 us
Optimum shaping time, search: 1.052 us
Parallel part at optimum: 113 electrons rms
Series part at optimum: 113 electrons rms
Minimum ENC, formula: 159.7 electrons rms
Minimum ENC, search: 159.7 electrons rms
Electronic energy width FWHM: 1.666 keV
ENC at 0.5 tau_opt: 178.6 electrons
Parallel/series ENC^2 at 0.5 tau_opt: 0.25
ENC at 2 tau_opt: 178.6 electrons
Parallel/series ENC^2 at 2 tau_opt: 4
Shot variance, random arrivals: 12.52 electrons^2
Shot variance, quadrature: 12.5 electrons^2
Pair creation energy: 4.43 eV
Hole mobility: 100 cm2/Vs
Hole mobility-lifetime product: 0.0001 cm2/V
Hole transit time: 0.2 us
Hole trapping loss, full crossing: 9.365 %
Peak loss from hole drift time: 0.1502 %
Feedback decay time: 200 us
Peak loss from feedback decay: 0.3758 %
Preamplifier rise constant: 30 ns
Peak loss from preamplifier rise: 0.04221 %
1/f corner frequency: 10 kHz
1/f noise: 23.18 electrons rms
Lossy capacitance: 3 pF
Loss tangent: 0.001
Dielectric noise: 33.64 electrons rms
Photon energy: 60 keV
Fano factor: 0.1
Charge generation spread: 36.8 electrons rms
Tunnelling exponent at mean field: 7937
Full-model optimum shaping time, full hole crossing: 1.002 us
Full-model ENC, full hole crossing: 180 electrons rms
Full-model white parallel/series: 0.9517
Dark current activation energy: 0.7 eV
Cooled temperature: 253.2 K
Cooled dark current: 7.882 pA
Cooled optimum shaping time: 4.755 us
Cooled minimum ENC: 75.15 electrons rms
every check passed
```
